**Two descents from a first-order saddle: numerical tests on a six-variant polar model**

The result is that two steepest-descent paths leave a nondegenerate first-order saddle, so they reach at most two minima. The model energy depends on the reduced polarization p = P/Ps, with U setting the well depth, C the anisotropy, F the field energy and G the metric of the descent. The program asserts that there are 27 stationary points (6 minima, 12 first-order saddles, 8 of index 2, 1 of index 3), both at zero field and in a field of 1 MV/cm that breaks the symmetry. It asserts that descents started around each first-order saddle end in two minima, and that three separate saddles join the pairs among +x, +y and +z. It also tests the cone inequality behind the proof on random pairs of points, and the law by which exit points collapse onto two branches: the measured and predicted exponents are both 1.393. The [111] point, which does reach all three variants, is found to have index 2, and it becomes a degenerate monkey saddle at 26.3 MV/cm. A second model confirms that a leaving path can end at another saddle, behind which two further minima lie.

## Numerical verification

```python
"""
Result under test: exactly two steepest-descent paths leave a nondegenerate
first-order saddle, so they reach at most two minima; three equivalent polar
variants cannot share one such saddle.

Model energy per cell (eV) of the reduced polarization p = P/Ps:
  E = U (|p|^4 - 2|p|^2) + C (px^2 py^2 + py^2 pz^2 + pz^2 px^2) - F.p
U, C: energies (eV); F: field times Ps times cell volume (eV).
Descent: dp/dt = -G^-1 grad E, with G a constant positive metric.
Index: number of negative Hessian eigenvalues.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

rng = np.random.default_rng(7)
U, C = 0.4, 0.8                  # eV per cell
Ps = 50.0                        # uC/cm2
volume = 0.13                    # nm3
temperature = 300.0              # K
breakdown = 5.0                  # MV/cm, rough
eV = const.e
# energy per cell of a field of 1 MV/cm acting on Ps (eV)
field_unit = 1e8 * (Ps * 1e-2) * (volume * 1e-27) / eV
identity, no_field = np.eye(3), np.zeros(3)


def energy(p, F):
    q = p @ p
    mixed = (p[0]*p[1])**2 + (p[1]*p[2])**2 + (p[2]*p[0])**2
    return U * (q*q - 2*q) + C * mixed - F @ p


def gradient(p, F):
    q = p @ p
    return 4*U*(q - 1)*p + 2*C*(q*p - p**3) - F


def hessian(p):
    q = p @ p
    return ((4*U*(q - 1) + 2*C*q) * identity
            + (8*U + 4*C) * np.outer(p, p) - 6*C*np.diag(p**2))


def index_of(p):
    return int(np.sum(np.linalg.eigvalsh(hessian(p)) < 0))


def newton(p, F):
    p = np.array(p, float)
    for _ in range(80):
        step = np.linalg.solve(hessian(p), gradient(p, F))
        p = p - step
        if np.linalg.norm(step) < 1e-13:
            break
    return p


def stationary_points(F):
    found = {}
    for start in rng.uniform(-1.2, 1.2, (1500, 3)):
        p = newton(start, F)
        if np.linalg.norm(gradient(p, F)) < 1e-11:
            found[tuple(np.round(p, 5))] = p
    return list(found.values())


def descend(start, F, G=identity):
    """Follow steepest descent to its end; require a true minimum there."""
    Ginv = np.linalg.inv(G)
    run = solve_ivp(lambda t, p: -Ginv @ gradient(p, F), (0, 2000), start,
                    method="LSODA", rtol=1e-8, atol=1e-10)
    end = run.y[:, -1]
    polished = newton(end, F)
    assert run.success and np.linalg.norm(end - polished) < 1e-4
    assert index_of(polished) == 0
    return polished


def variant(p):
    k = int(np.argmax(np.abs(p)))
    return ("+" if p[k] > 0 else "-") + "xyz"[k]


def mixed_directions(number):
    """Unit coefficient vectors: unstable part +-0.5, random stable part."""
    rows = []
    for k in range(number):
        angle = rng.uniform(0, 2*np.pi)
        stable = np.sqrt(0.75) * np.array([np.cos(angle), np.sin(angle)])
        rows.append(np.r_[0.5 * (-1)**k, stable])
    return rows


# derivatives against finite differences of the energy
trial, h = np.array([0.3, -0.7, 0.5]), 1e-5
test_field = np.array([0.02, 0.05, -0.03])
numeric_g = [(energy(trial + h*e, test_field) - energy(trial - h*e, test_field))
             / (2*h) for e in identity]
numeric_h = [(gradient(trial + h*e, test_field)
              - gradient(trial - h*e, test_field)) / (2*h) for e in identity]
assert np.allclose(numeric_g, gradient(trial, test_field), atol=1e-8)
assert np.allclose(numeric_h, hessian(trial), atol=1e-7)

# all stationary points: three cubic equations have at most 27 isolated roots
generic_field = field_unit * np.array([0.48, 0.60, 0.64])   # 1 MV/cm in size
assert abs(np.linalg.norm(generic_field) / field_unit - 1) < 1e-12
points = {"zero": stationary_points(no_field),
          "generic": stationary_points(generic_field)}
counts = {}
for name, plist in points.items():
    counts[name] = [sum(index_of(p) == k for p in plist) for k in range(4)]
    assert len(plist) == 27 and counts[name] == [6, 12, 8, 1]
c = C / U
predicted = [-U, -U / (1 + c/4), -U / (1 + c/3), 0.0]
for p in points["zero"]:
    assert abs(energy(p, no_field) - predicted[index_of(p)]) < 1e-10
barrier110 = predicted[1] - predicted[0]
barrier111 = predicted[2] - predicted[0]

# starts all around each first-order saddle reach two minima
metric = np.diag([1.0, 2.0, 2.0])
links = {}
for name, F, G in (("zero", no_field, identity),
                   ("generic", generic_field, metric)):
    links[name] = []
    for s in points[name]:
        if index_of(s) == 1:
            rates, modes = eigh(hessian(s), G)
            assert np.sum(rates < 0) == 1
            ends = {variant(descend(s + 1e-4 * modes @ d, F, G))
                    for d in mixed_directions(10)}
            assert len(ends) == 2
            links[name].append(ends)
    assert len({frozenset(e) for e in links[name]}) == 12
positive = {"+x", "+y", "+z"}
joining = {name: sum(e <= positive for e in links[name]) for name in links}
assert joining == {"zero": 3, "generic": 3}

# cone inequality for pairs of points in a small ball around the [110] saddle
saddle = newton([0.58, 0.58, 0.0], no_field)
H0 = hessian(saddle)
rates110, modes110 = np.linalg.eigh(H0)
kappa = min(-rates110[0], rates110[1])
ball = 0.01
dirs = rng.normal(size=(2000, 3))
dirs = np.vstack([dirs / np.linalg.norm(dirs, axis=1)[:, None],
                  modes110.T, -modes110.T])
epsilon = max(np.linalg.norm(hessian(saddle + ball*d) - H0, 2) for d in dirs)
assert epsilon < kappa / (2*np.sqrt(2))
worst = -np.inf
for _ in range(5000):
    pair = rng.normal(size=(2, 3))
    pair *= (ball * rng.uniform(size=2)**(1/3)
             / np.linalg.norm(pair, axis=1))[:, None]
    diff = modes110.T @ (pair[0] - pair[1])
    speed = -modes110.T @ (gradient(saddle + pair[0], no_field)
                           - gradient(saddle + pair[1], no_field))
    q_rate = 2 * (diff[1:] @ speed[1:] - diff[0]*speed[0])
    worst = max(worst, q_rate / (diff @ diff))
cone_bound = -2 * (kappa - np.sqrt(2)*epsilon)
assert worst <= cone_bound + 1e-6 and cone_bound <= -kappa

# exit points collapse onto two branches as the starting ball shrinks
s_gen = newton(saddle, generic_field)
rates, modes = eigh(hessian(s_gen), metric)
metric_inv = np.linalg.inv(metric)
exit_radius = 0.2


def exit_point(start):
    def leave(t, p):
        return np.linalg.norm(p - s_gen) - exit_radius
    leave.terminal = True
    run = solve_ivp(lambda t, p: -metric_inv @ gradient(p, generic_field),
                    (0, 500), start, method="DOP853", events=leave,
                    rtol=1e-11, atol=1e-13)
    assert run.status == 1
    return run.y_events[0][0]


branch = {sg: exit_point(s_gen + sg*1e-5*modes[:, 0]) for sg in (1, -1)}
sample = mixed_directions(20)
start_radii = [1e-3, 1e-4]
spread = [max(np.linalg.norm(exit_point(s_gen + r * modes @ d)
                             - branch[int(np.sign(d[0]))]) for d in sample)
          for r in start_radii]
slope = np.log(spread[0]/spread[1]) / np.log(start_radii[0]/start_radii[1])
slope_theory = 1 + rates[1] / (-rates[0])
assert abs(slope - slope_theory) < 0.05

# the [111] point shared by three variants has index 2
axis = np.ones(3) / np.sqrt(3)
e1 = np.array([2.0, -1.0, -1.0]) / np.sqrt(6)
e2 = np.array([0.0, 1.0, -1.0]) / np.sqrt(2)


def transverse(angle):
    return np.cos(angle)*e1 + np.sin(angle)*e2


top = newton(0.77*axis, no_field)
eig111 = np.linalg.eigvalsh(hessian(top))
fan = {variant(descend(top + 1e-4*transverse(2*np.pi*(k + 0.37)/24), no_field))
       for k in range(24)}
assert index_of(top) == 2 and fan == positive


# field along [111]: the doubly degenerate transverse curvature
def axis_position(f):
    return brentq(lambda s: gradient(s*axis, f*axis) @ axis, 0.7, 2.0,
                  xtol=1e-14)


def transverse_curvature(f):
    return e1 @ hessian(axis_position(f)*axis) @ e1


for f in (0.1, 0.5, 1.3):
    s = axis_position(f)
    Hs = hessian(s*axis)
    assert abs(e1 @ Hs @ e1 - 4*U*(s*s - 1)) < 1e-10
    assert abs(e2 @ Hs @ e2 - e1 @ Hs @ e1) < 1e-10
    assert abs(e1 @ Hs @ e2) < 1e-10
f_critical = brentq(transverse_curvature, 0.2, 2.0, xtol=1e-13)
assert abs(f_critical - 4*C/3) < 1e-9
curv_breakdown = transverse_curvature(breakdown*field_unit)
index_breakdown = index_of(axis_position(breakdown*field_unit)*axis)
assert index_breakdown == 2

# at the critical field: a monkey saddle feeding three minima
monkey, Fc = axis_position(f_critical)*axis, f_critical*axis
angles, r = 2*np.pi*np.arange(48)/48, 0.05
rise = np.array([energy(monkey + r*transverse(a), Fc) - energy(monkey, Fc)
                 for a in angles])
cubic = 2*np.mean(rise*np.cos(3*angles)) / r**3
assert abs(cubic + np.sqrt(2)*C/3) < 1e-6
monkey_ends = {variant(descend(monkey + 0.01*transverse(2*np.pi*k/3), Fc))
               for k in range(3)}
assert monkey_ends == positive


# second model: V = x^4/4 - x^2/2 + k(1-2x)y^2/2 + y^4/4, dimensionless
k_side = 0.5


def side_gradient(z):
    x, y = z
    return np.array([x**3 - x - k_side*y*y, k_side*(1 - 2*x)*y + y**3])


def side_hessian(z):
    x, y = z
    return np.array([[3*x*x - 1, -2*k_side*y],
                     [-2*k_side*y, k_side*(1 - 2*x) + 3*y*y]])


def side_descend(start):
    run = solve_ivp(lambda t, z: -side_gradient(z), (0, 120), start,
                    method="DOP853", rtol=1e-9, atol=1e-12)
    end = run.y[:, -1]
    assert np.linalg.norm(side_gradient(end)) < 1e-6
    return end


def side_index(z):
    return int(np.sum(np.linalg.eigvalsh(side_hessian(z)) < 0))


assert side_index(np.zeros(2)) == 1
left, right = side_descend([-1e-4, 0.0]), side_descend([1e-4, 0.0])
upper, lower = side_descend([1e-4, 1e-4]), side_descend([1e-4, -1e-4])
assert side_index(left) == 0 and side_index(right) == 1
assert side_index(upper) == 0 and side_index(lower) == 0
assert upper[1] > 0.5 and lower[1] < -0.5

# sizes of neglected effects, per cell
kT = const.k * temperature / eV
excess = barrier111 - barrier110
block = 8
permittivity, modulus, strain = 30.0, 200e9, 0.01      # rough inputs
depolar = ((Ps*1e-2)**2 * volume*1e-27
           / (2*const.epsilon_0*permittivity) / eV)
elastic = 0.5*modulus*strain**2*volume*1e-27 / eV
shift, oxygens, oxygen_mass = 0.05, 4, 16.0            # nm, count, u (rough)
inertia = oxygens*oxygen_mass*const.atomic_mass*(shift*1e-9)**2
omega = np.sqrt(-rates110[0]*eV/inertia)
T_cross = const.hbar*omega / (2*np.pi*const.k)
assert T_cross < temperature

print(f"U = {U:.2f} eV, C = {C:.2f} eV per cell")
print(f"Ps = {Ps:.0f} uC/cm2, cell volume = {volume:.2f} nm3")
print(f"energy of 1 MV/cm on Ps: {field_unit:.4f} eV per cell")
print("stationary points of index 0,1,2,3, zero field:", counts["zero"])
print("same, generic field of 1 MV/cm:", counts["generic"])
print(f"minimum energy: {predicted[0]:.4f} eV per cell")
print(f"<110> saddle energy: {predicted[1]:.4f} eV per cell")
print(f"<111> point energy: {predicted[2]:.4f} eV per cell")
print(f"barrier over <110>: {barrier110:.4f} eV per cell")
print(f"height of <111> above minimum: {barrier111:.4f} eV per cell")
print(f"height of p=0 above minimum: {-predicted[0]:.4f} eV per cell")
print("[110] saddle position p:", np.round(np.abs(saddle), 4))
print("[110] Hessian eigenvalues (eV):", np.round(rates110, 4))
print("[111] point position p:", np.round(top, 4))
print("[111] Hessian eigenvalues (eV):", np.round(eig111, 4))
print("minima reached per first-order saddle, zero field:",
      sorted({len(e) for e in links["zero"]}))
print("same, generic field and metric diag(1,2,2):",
      sorted({len(e) for e in links["generic"]}))
print("saddles joining pairs among +x,+y,+z:", joining["zero"])
print("minima reached from the [111] point:", sorted(fan))
print(f"cone test: ball radius {ball:.3f}, kappa = {kappa:.4f} eV")
print(f"cone test: epsilon = {epsilon:.4f} eV, "
      f"limit = {kappa/(2*np.sqrt(2)):.4f} eV")
print(f"cone test: largest Q'/|difference|^2 = {worst:.4f} eV")
print(f"cone test: proved upper bound = {cone_bound:.4f} eV")
print("rates at tested saddle, generic field (eV):", np.round(rates, 4))
for r0, sp in zip(start_radii, spread):
    print(f"start radius {r0:.0e}: exit spread about branches = {sp:.2e}")
print(f"spread exponent: measured {slope:.3f}, theory {slope_theory:.3f}")
print(f"critical [111] energy F = {f_critical:.4f} eV per cell")
print(f"critical [111] field = {f_critical/field_unit:.1f} MV/cm")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print(f"[111] transverse curvature at breakdown = {curv_breakdown:.4f} eV, "
      f"index {index_breakdown}")
print(f"monkey saddle cubic coefficient = {cubic:.4f} eV")
print("minima reached from the monkey saddle:", sorted(monkey_ends))
print("second model, left path ends at", np.round(left, 4), "index 0")
print("second model, right path ends at", np.round(right, 4),
      "index", side_index(right))
print("second model, displaced starts end at", np.round(upper, 4),
      "and", np.round(lower, 4))
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"<111> minus <110> energy = {excess:.4f} eV per cell")
print(f"Boltzmann factor of that excess, 1 cell: {np.exp(-excess/kT):.3f}")
print(f"same, {block} cells moving together: {np.exp(-block*excess/kT):.1e}")
print(f"rough inputs: permittivity {permittivity:.0f}, modulus "
      f"{modulus/1e9:.0f} GPa, strain {100*strain:.0f} %")
print(f"unscreened depolarization energy = {depolar:.3f} eV per cell")
print(f"uniaxial strain energy = {elastic:.4f} eV per cell")
print(f"rough inputs: {oxygens} O atoms of {oxygen_mass:.0f} u moving "
      f"{shift:.2f} nm per unit p")
print(f"tunnelling crossover temperature = {T_cross:.0f} K")
print("verified")
```

Printed output:

```
U = 0.40 eV, C = 0.80 eV per cell
Ps = 50 uC/cm2, cell volume = 0.13 nm3
energy of 1 MV/cm on Ps: 0.0406 eV per cell
stationary points of index 0,1,2,3, zero field: [6, 12, 8, 1]
same, generic field of 1 MV/cm: [6, 12, 8, 1]
minimum energy: -0.4000 eV per cell
<110> saddle energy: -0.2667 eV per cell
<111> point energy: -0.2400 eV per cell
barrier over <110>: 0.1333 eV per cell
height of <111> above minimum: 0.1600 eV per cell
height of p=0 above minimum: 0.4000 eV per cell
[110] saddle position p: [0.5774 0.5774 0.    ]
[110] Hessian eigenvalues (eV): [-1.0667  0.5333  3.2   ]
[111] point position p: [0.4472 0.4472 0.4472]
[111] Hessian eigenvalues (eV): [-0.64 -0.64  3.2 ]
minima reached per first-order saddle, zero field: [2]
same, generic field and metric diag(1,2,2): [2]
saddles joining pairs among +x,+y,+z: 3
minima reached from the [111] point: ['+x', '+y', '+z']
cone test: ball radius 0.010, kappa = 0.5333 eV
cone test: epsilon = 0.1183 eV, limit = 0.1886 eV
cone test: largest Q'/|difference|^2 = -0.9900 eV
cone test: proved upper bound = -0.7321 eV
rates at tested saddle, generic field (eV): [-0.7192  0.2825  2.4186]
start radius 1e-03: exit spread about branches = 5.45e-05
start radius 1e-04: exit spread about branches = 2.20e-06
spread exponent: measured 1.393, theory 1.393
critical [111] energy F = 1.0667 eV per cell
critical [111] field = 26.3 MV/cm
rough breakdown field = 5 MV/cm
[111] transverse curvature at breakdown = -0.4936 eV, index 2
monkey saddle cubic coefficient = -0.3771 eV
minima reached from the monkey saddle: ['+x', '+y', '+z']
second model, left path ends at [-1.  0.] index 0
second model, right path ends at [1. 0.] index 1
second model, displaced starts end at [1.1309 0.7943] and [ 1.1309 -0.7943]
kT at 300 K = 0.0259 eV
<111> minus <110> energy = 0.0267 eV per cell
Boltzmann factor of that excess, 1 cell: 0.356
same, 8 cells moving together: 2.6e-04
rough inputs: permittivity 30, modulus 200 GPa, strain 1 %
unscreened depolarization energy = 0.382 eV per cell
uniaxial strain energy = 0.0081 eV per cell
rough inputs: 4 O atoms of 16 u moving 0.05 nm per unit p
tunnelling crossover temperature = 31 K
verified
```
